# Appendix: Source–drain partition of the gate-to-channel current

## 1. Premises and sign conventions

An n-channel FinFET has a channel that runs from the source at $y=0$ to the drain at $y=L$. The gated perimeter of the fin is the channel width $W$, and all quantities are uniform around this perimeter. The source is the reference of potential, and the gate voltage is fixed. The derivation rests on the following premises.

1. **Transport.** The channel current, counted positive when conventional current flows from drain to source, is
$$I(y)=W\,g(V)\,\frac{dV}{dy}. \tag{1}$$
Here $V(y)$ is the electron quasi-Fermi potential along the channel, with the sign chosen so that it rises from source to drain for a positive drain voltage. The sheet conductance $g$ is the product of the mobility and the magnitude of the inversion charge per area. It is a positive, continuous function of $V$ alone.
2. **Boundary conditions.** There is no series resistance, so $V(0)=0$ and $V(L)=V_{ds}$, with or without gate leakage.
3. **Continuity.** The state is steady. Besides the source and drain, the channel exchanges current with the gate alone. The density $J_g\ge 0$ is the conventional current per area that flows from the gate into the channel.
4. **Small leakage.** The gate current is small compared with the drain current. Section 4 turns this condition into a bound.

The currents through the gate–source and gate–drain overlaps are separate terms and are not included. The gate-to-channel current is
$$I_{gc}=W\int_0^L J_g\,dy .$$

## 2. Partition for an arbitrary density

Consider the slice between $y$ and $y+dy$. Current $I(y+dy)$ enters from the drain side, current $WJ_g\,dy$ enters from the gate, and current $I(y)$ leaves towards the source. The balance is $I(y)=I(y+dy)+WJ_g\,dy$, hence
$$\frac{dI}{dy}=-W J_g(y). \tag{2}$$
Integration from the source gives
$$I(y)=I(0)-W\int_0^{y}J_g(y')\,dy'. \tag{3}$$

The constant $I(0)$ follows from the boundary conditions. Define
$$G(V)=\int_0^{V} g(V')\,dV'. \tag{4}$$
Equation (1) then reads $I=W\,dG(V(y))/dy$, and its integral over the channel is
$$\int_0^L I(y)\,dy=W\,G(V_{ds}). \tag{5}$$
The right side contains the terminal voltage and the function $g$, but no leakage. For $J_g=0$ the current is a constant $I_{D0}$, and (5) gives
$$I_{D0}=\frac{W}{L}\,G(V_{ds}). \tag{6}$$
With leakage, the integral of $I$ over the channel therefore still equals $L\,I_{D0}$.

Now integrate (3) over the channel. In the double integral, a given $y'$ contributes for all $y$ between $y'$ and $L$, an interval of length $L-y'$. Exchanging the order of integration yields
$$L\,I_{D0}=L\,I(0)-W\int_0^L (L-y')\,J_g(y')\,dy'. \tag{7}$$
Division by $L$ gives the current that leaves through the source,
$$I(0)=I_{D0}+I_{gs},\qquad I_{gs}=W\int_0^L\left(1-\frac{y}{L}\right)J_g\,dy. \tag{8}$$
Equation (3) at $y=L$ states that $I(L)=I(0)-I_{gc}$. The current that enters through the drain is therefore
$$I(L)=I_{D0}-I_{gd},\qquad I_{gd}=W\int_0^L\frac{y}{L}\,J_g\,dy. \tag{9}$$

Leakage thus raises the current out of the source by $I_{gs}$ and lowers the current into the drain by $I_{gd}$. Both components are magnitudes of changes in terminal current relative to the leakage-free state, and their sum is $I_{gc}$ because the two weights add to 1. The weights are linear in $y$ for every $g(V)$ allowed by premise 1, since $g$ entered through $G(V_{ds})$ alone and this quantity cancelled.

Equations (8) and (9) hold for the density $J_g(y)$ that is present with the leakage flowing. The small-leakage premise is needed in the next step, where this density is replaced by the one that belongs to the leakage-free potential.

## 3. Exponential density

For $V_{ds}>0$, let the local gate current density be modelled by
$$J_g=J_0\exp\!\left[-a\,\frac{G(V)}{G(V_{ds})}\right],\qquad a=p\,V_{ds},\quad p\ge 0. \tag{10}$$
$J_0$ is the density at the source end, and $a$ is the logarithm of the ratio of the source-end density to the drain-end density. The parameter $p$ may depend on bias, provided that it stays finite as $V_{ds}\to0$. For constant $g$, (4) gives $G(V)/G(V_{ds})=V/V_{ds}$, and (10) becomes $J_g=J_0e^{-pV}$.

Without leakage, $I$ is constant, so $G(V(y))$ rises linearly from 0 to $G(V_{ds})$. Hence $G(V)/G(V_{ds})=y/L$, and the density on the leakage-free profile is
$$J_g(y)=J_0\,e^{-a y/L}. \tag{11}$$

Insert (11) into (8) and (9), with $s=y/L$ and the reference current
$$I_0=W L J_0 .$$
Two integrals are needed. The first is
$$\int_0^1 e^{-as}\,ds=\frac{1-e^{-a}}{a}. \tag{12}$$
The second follows by integration by parts:
$$\int_0^1 s\,e^{-as}\,ds=\left[-\frac{s\,e^{-as}}{a}\right]_0^1+\frac1a\int_0^1e^{-as}\,ds
=-\frac{e^{-a}}{a}+\frac{1-e^{-a}}{a^2}. \tag{13}$$
On the common denominator $a^2$, (13) is the drain component:
$$\boxed{\frac{I_{gd}}{I_0}=\frac{1-(1+a)\,e^{-a}}{a^2}} \tag{14}$$
The source component is (12) minus (13). Its numerator over $a^2$ is $a-ae^{-a}-1+(1+a)e^{-a}=a-1+e^{-a}$, so
$$\boxed{\frac{I_{gs}}{I_0}=\frac{a-1+e^{-a}}{a^2}} \tag{15}$$

**Check through the potential.** Let $u(y)$ be the change of $G(V(y))$ caused by the leakage. Equations (1) and (2) give $u''=-J_g$, and the fixed terminal voltages require $u(0)=u(L)=0$. For the density (11) the solution is
$$u(y)=\frac{J_0L^2}{a^2}\left[1-e^{-ay/L}-(1-e^{-a})\frac{y}{L}\right]. \tag{16}$$
The change of current at the source is $W u'(0)=I_0\,(a-1+e^{-a})/a^2$. At the drain it is $W u'(L)=-I_0\,[1-(1+a)e^{-a}]/a^2$. These are $+I_{gs}$ and $-I_{gd}$, in agreement with (8), (9), (14) and (15).

## 4. Bound on the effect of finite leakage

Let $z(s)=G(V)/G(V_{ds})$ denote the scaled profile with leakage flowing. Since $I=W\,dG/dy$, equations (2), (6) and (10) combine to
$$\frac{d^2z}{ds^2}=-\varepsilon\,e^{-az},\qquad z(0)=0,\quad z(1)=1,\qquad \varepsilon=\frac{I_0}{I_{D0}}. \tag{17}$$
The second derivative is negative, so $z$ is concave and lies on or above its chord: $z\ge s\ge 0$. It follows that $e^{-az}\le1$.

Next consider the function $w=\varepsilon s(1-s)/2-(z-s)$. It vanishes at both ends, and $w''=-\varepsilon(1-e^{-az})\le0$. It is therefore also concave and cannot be negative. Since $s(1-s)\le 1/4$,
$$0\le z-s\le\frac{\varepsilon}{8}. \tag{18}$$
The density with leakage flowing thus lies between $J_0e^{-as}e^{-a\varepsilon/8}$ and $J_0e^{-as}$. Both weights in (8) and (9) are non-negative, so the same two factors bound each component. Expressions (14) and (15) are upper bounds, and each component with leakage flowing is at least $e^{-a\varepsilon/8}$ times the corresponding expression. Because $1-e^{-x}\le x$ for $x\ge0$, the relative reduction is at most
$$\frac{a\,\varepsilon}{8}=\frac{a\,I_0}{8\,I_{D0}}. \tag{19}$$
This is the quantitative content of premise 4.

## 5. Limits and partition fractions

Expanding $e^{-as}$ under the integrals gives, for small $a$,
$$\frac{I_{gs}}{I_0}=\frac12-\frac a6+O(a^2),\qquad \frac{I_{gd}}{I_0}=\frac12-\frac a3+O(a^2). \tag{20}$$
As $V_{ds}\to0$, $a$ tends to 0 and both leading-order components tend to $I_0/2$. This is the even split of a uniform density.

The sum of the components is $I_{gc}/I_0=(1-e^{-a})/a$. Division of (15) and (14) by this sum yields the fractions
$$\frac{I_{gs}}{I_{gc}}=\frac{1}{1-e^{-a}}-\frac1a,\qquad
\frac{I_{gd}}{I_{gc}}=\frac1a-\frac{1}{e^{a}-1}. \tag{21}$$

The source component is the larger one for $a>0$. To see this, subtract the integrals and pair the points $s$ and $1-s$:
$$\frac{I_{gs}-I_{gd}}{I_0}=\int_0^{1/2}(1-2s)\left[e^{-as}-e^{-a(1-s)}\right]ds>0. \tag{22}$$
The integrand is positive for $0<s<1/2$, because $s<1-s$ there. As $a\to\infty$, the drain fraction in (21) tends to 0 and the source fraction to 1.

## 6. Numerical illustration: HfO₂ FinFET

A model n-channel FinFET with an HfO₂ gate dielectric has its gate and drain at $V_{dd}=$ 0.8 V and its source at 0 V, so $V_{ds}=V_{dd}$. The following parameters are assumed:

| Assumed parameter | Value |
|---|---|
| Fin height $H$ | 45 nm |
| Fin thickness $T$ | 7 nm |
| Channel length $L$ | 20 nm |
| Source-end density $J_0$ | 1 A/cm² |
| Partition parameter $p$ | 2.5 V⁻¹ |
| Leakage-free drain current $I_{D0}$ | 5.0 × 10⁻⁵ A |

The dielectric enters the calculation through the assumed values of $J_0$, $p$ and $I_{D0}$. The results therefore belong to the model device.

**Reference current.** The gate covers two sidewalls and the top of the fin, so $W=2H+T=$ 97.0 nm. This gives $I_0=WLJ_0=$ 1.94 × 10⁻¹¹ A.

**Exponent.** The product $a=pV_{ds}$ is 2.00. The density at the drain end is 0.135 times that at the source end.

**Components.** Equations (15) and (14) give

- $I_{gs}/I_0=$ 0.284, hence $I_{gs}=$ 5.51 × 10⁻¹² A;
- $I_{gd}/I_0=$ 0.148, hence $I_{gd}=$ 2.88 × 10⁻¹² A.

The total is $I_{gc}=$ 8.39 × 10⁻¹² A. The source component is 65.7 % of it and the drain component 34.3 %.

**Small-leakage condition.** The ratio $\varepsilon=I_0/I_{D0}$ is 3.88 × 10⁻⁷. By (19), finite leakage lowers each component by a relative amount of at most 9.70 × 10⁻⁸.